# Conservation of Local Spectral Weight and the Origin of Metal-Induced Gap States

When a layer-resolved density of states has been computed for a metal on an oxide, one must decide how to turn the states seen in the oxide gap into a charge. Are the filled gap states extra electrons on the oxide, or must a loss elsewhere be subtracted first? In the example below the first choice gives a large negative oxide charge, while the true one is small and positive. The choice rests on a sum rule for local spectral weight.

## Setting and definitions

Let $H$ be the one-electron Hamiltonian of the whole system, metal included, in a fixed orthonormal basis of local orbitals $|i\rangle$. With eigenstates $H|k\rangle=E_k|k\rangle$, the local spectral function per spin is

$$A_i(E)=\sum_k|\langle i|k\rangle|^2\,\delta(E-E_k).$$

Energies are measured from the middle of the insulator gap. The gap window is $|E|<\Delta$; the valence region is $E<-\Delta$ and the conduction region $E>\Delta$. A superscript 0 marks the isolated insulator, which has no level in the window.

## Theorem 1: conservation

**For every orbital, $\int A_i\,dE=1$, whatever the orbital is coupled to. Also $\int E A_i\,dE=H_{ii}$ and $\int E^2A_i\,dE=\sum_j|H_{ij}|^2$.**

*Proof.* Integrating each delta function against $E^p$ gives

$$\int E^pA_i\,dE=\sum_k\langle i|k\rangle E_k^p\langle k|i\rangle=\langle i|H^p|i\rangle .$$

The last step uses $\sum_k|k\rangle E_k^p\langle k|=H^p$, which for $p=0$ is completeness. For $p=0$ the result is $\langle i|i\rangle=1$, for $p=1$ it is $H_{ii}$, and for $p=2$ inserting $\sum_j|j\rangle\langle j|=1$ between the two factors of $H$ gives $\sum_jH_{ij}H_{ji}=\sum_j|H_{ij}|^2$. For an infinite metal the sum over $k$ becomes an integral over the spectral projectors of $H$, which also add up to the identity. $\square$

**Corollary.** Define the losses $L_{v,i}$ and $L_{c,i}$ as bare minus coupled weight in the valence and conduction regions, and let $W_i$ be the coupled weight in the window. Subtracting the bare sum rule from the coupled one gives $0=W_i-L_{v,i}-L_{c,i}$, so

$$W_i=L_{v,i}+L_{c,i}.\tag{1}$$

The contact creates no weight on the orbital; it redistributes it. If a contact bond $v$ is added and the site energy is unchanged, the mean energy of $A_i$ stays fixed while its second moment rises by $v^2$. Weight lifted into the gap is therefore balanced by weight that moves down in energy.

**Where the theorem fails.** In continuous space $\sum_k|\psi_k(\mathbf r)|^2=\delta(\mathbf 0)$ diverges, so a finite total needs a normalized local orbital. If only some of the empty states are computed, the sum falls short of one by the weight in the missing states.

In a basis with overlap matrix $S$, let the columns of $C$ be the eigenvectors, normalized by $C^\dagger SC=1$. Then $S=(C^\dagger)^{-1}C^{-1}$, hence $CC^\dagger=S^{-1}$. The raw sum $\sum_k|C_{ik}|^2$ equals $(S^{-1})_{ii}$, not one. The Mulliken weight $\mathrm{Re}\,C_{ik}^*(SC)_{ik}$ sums to $(SCC^\dagger)_{ii}=1$ and is conserved. For one overlap $s=0.10$ across the contact, the raw sum is $1/(1-s^2)=1.0101$.

## The contact model

The insulator is a film of $N$ sites ($N$ even) with energies $-\Delta,+\Delta,-\Delta,\dots$ and hopping $t$. Site 1, an anion-like site, is joined by the bond $v$ to the end site $m$ of a semi-infinite metal chain with hopping $t_m$ and band centre $\varepsilon_m$. All matrix elements are real.

**The bare window is empty.** Write the film Hamiltonian as $D+T$, with $D$ the staggered energies and $T$ the hopping. Hopping joins sites of opposite $D$, so $DT+TD=0$ and $(D+T)^2=\Delta^2+T^2$. The eigenvalues of $T$ are $2t\cos[\pi j/(N+1)]$, none of them zero for even $N$. Hence every film level obeys

$$\Delta<|E_n|<\sqrt{\Delta^2+4t^2}.$$

## Lemma: the induced spectral function

**Let $g$ be the Green function of the isolated film and $A_m$ the spectral function of site $m$ with the film attached. Inside the metal band, away from the bare levels,**

$$A_i(E)=v^2\,g_{i1}(E)^2A_m(E),\tag{2}$$

**and no delta function remains at a bare level that couples to the contact.**

*Proof.* With $V=v(|1\rangle\langle m|+|m\rangle\langle1|)$, Dyson's equation reads $G=g+gVG=g+GVg$. The uncoupled $g$ has no element between film and metal. The first form gives $G_{ii}=g_{ii}+g_{i1}vG_{mi}$, the second gives $G_{mi}=G_{mm}v\,g_{1i}$. Together,

$$G_{ii}=g_{ii}+v^2g_{i1}G_{mm}g_{1i}.\tag{3}$$

In the same way $G_{mm}=g_m+g_mvG_{1m}$ and $G_{1m}=g_{11}vG_{mm}$, so

$$G_{mm}=\frac{1}{1/g_m-v^2g_{11}} .$$

Here $g_m$ is the Green function at the end of the bare metal. Removing that end site leaves the same chain, so $g_m=1/(E-\varepsilon_m-t_m^2g_m)$. Inside the metal band the retarded root is

$$g_m=\frac{x-i\sqrt{4t_m^2-x^2}}{2t_m^2},\qquad x=E-\varepsilon_m .$$

Since $A=-\mathrm{Im}\,G/\pi$ and $g$ is real away from the bare levels, the imaginary part of (3) is (2). Moreover $\mathrm{Im}(1/g_m)>0$, so $\mathrm{Im}\,G_{mm}<0$ and $A_m>0$.

Near a bare level put $y=E-E_n$ and $a_i=\langle i|n\rangle$, with $a_1\neq0$. Then $g_{ii}\simeq a_i^2/y$, $g_{i1}\simeq a_ia_1/y$ and $v^2g_{11}\simeq v^2a_1^2/y$, which dominates $1/g_m$. The second term of (3) becomes

$$v^2\,\frac{a_i^2a_1^2}{y^2}\left(-\frac{y}{v^2a_1^2}\right)=-\frac{a_i^2}{y},$$

which cancels the pole of the first. $\square$

Equation (2) thus gives the whole continuum, bands included. It is the complete spectrum if no bound state lies outside the metal band. A bound state would need $1/g_m=v^2g_{11}$ there. Outside the band the equation for $g_m$ has two real roots with product $1/t_m^2$, and the physical one, which vanishes far from the band, is the smaller in size. Hence $|1/g_m|\ge t_m$, while $|v^2g_{11}|\le v^2/d$, with $d$ the distance from $E$ to the nearest film level. In the example $t_m=5$ eV, $v=2$ eV, the film levels lie within $\sqrt{34}\approx5.83$ eV of midgap, and the metal band runs from $-9.3$ to $10.7$ eV. So $d>3.4$ eV and $v^2/d<1.2$ eV: there is no bound state.

## Theorem 2: both bands lend by parentage

**Each bare film state $|n\rangle$ with $\langle1|n\rangle\ne0$ gives a positive weight $w_n$ to the window, provided the metal band covers the window. The film's gap weight is $W=\sum_nw_n$.**

*Proof.* Take the diagonal element of $G$ in $|n\rangle$ instead of $|i\rangle$. Since $\langle n|g|1\rangle=\langle n|1\rangle/(E-E_n)$, the argument that led to (2) gives

$$A_n(E)=\frac{v^2|\langle1|n\rangle|^2}{(E-E_n)^2}\,A_m(E).\tag{4}$$

This is positive in the window, so $w_n=\int_{-\Delta}^{\Delta}A_n\,dE>0$. The sets $|i\rangle$ and $|n\rangle$ span the same film space, and a trace does not depend on the basis: $\sum_iA_i=\sum_nA_n$. Integration over the window gives $W=\sum_nw_n$. $\square$

Theorem 1 holds for $|n\rangle$ as well, since $|n\rangle$ may serve as a basis vector. Before contact its unit weight sat at $E_n$, outside the window; after contact $w_n$ is inside and $1-w_n$ outside. This is the precise sense in which gap states borrow from both bands: $W=w_v+w_c$, with $w_v$ and $w_c$ the sums over valence and conduction parents.

The split is made for the film as a whole. At one site $g_{i1}=g^v_{i1}+g^c_{i1}$, and its square has a cross term $2g^v_{i1}g^c_{i1}$ that belongs to neither band. The cross terms cancel in the sum over sites because valence and conduction eigenstates are orthogonal.

**Weak coupling.** To leading order in $v^2$, $A_m$ may be replaced by its value for the bare metal. If that is a constant $\rho$ across the window,

$$w_n\simeq v^2|\langle1|n\rangle|^2\rho\int_{-\Delta}^{\Delta}\frac{dE}{(E-E_n)^2}
=v^2|\langle1|n\rangle|^2\rho\,\frac{2\Delta}{E_n^2-\Delta^2}.$$

The integral is $1/(|E_n|-\Delta)-1/(|E_n|+\Delta)$ for either sign of $E_n$. Levels near the band edges are favoured by the denominator. The estimate fails once the broadening of a level is comparable with its distance $|E_n|-\Delta$ from the window. One such level can spoil the estimate for other parents too, since all share the factor $A_m$.

## Theorem 3: losses by energy region

**Let $X_{vc}$ be the weight of valence parents found at conduction energies, and $X_{cv}$ that of conduction parents found at valence energies. For the whole film,**

$$L_v=w_v+X_{vc}-X_{cv},\qquad L_c=w_c+X_{cv}-X_{vc}.\tag{5}$$

*Proof.* The bare valence region holds $N_v$ states, one per valence parent. After contact each valence parent keeps there one minus its weight in the window and at conduction energies. Their total is $N_v-w_v-X_{vc}$. Conduction parents add $X_{cv}$. Subtracting the sum from $N_v$ gives $L_v$; exchanging the bands gives $L_c$. $\square$

The sum $L_v+L_c=W$ is positive, but neither loss has a guaranteed sign. Consider a single orbital at $-4$ eV with the example's metal, bond and window. It has no conduction weight to lose, and the metal band gives it some. The numbers are a gap weight of 0.147, a valence loss of $+0.164$ and a conduction loss of $-0.016$. The statement that both energy regions are depleted is therefore false in general; the statement about parentage survives.

## Decay into the insulator

For $i>1$ the equation $(E-H_{\rm film})g=1$ makes the column $g_{i1}$ obey the homogeneous film equation, so its dependence on depth follows from the bulk bands. With Bloch amplitudes $\alpha,\beta$ on the two sites of a cell of length $a$,

$$(E+\Delta)\alpha=t(1+e^{-ika})\beta,\qquad(E-\Delta)\beta=t(1+e^{ika})\alpha .$$

Multiplying the two and cancelling $\alpha\beta$ gives

$$E^2-\Delta^2=t^2(2+2\cos ka)=4t^2\cos^2(ka/2).$$

In the gap the left side is negative. Setting $k=\pi/a+i\kappa$ gives $\cos(ka/2)=-i\sinh(\kappa a/2)$, hence

$$\sinh\frac{\kappa a}{2}=\frac{\sqrt{\Delta^2-E^2}}{2t}.\tag{6}$$

Far from the film's other end, which reflects a small growing wave, the weight falls as $e^{-2\kappa x}$ on each sublattice. Near a band edge $\kappa\simeq\sqrt{\Delta^2-E^2}/(ta)\to0$, and gap states reach deep into the film.

## Theorem 4: the neutrality level

**At zero temperature let $Q(\mu)$ be the number of electrons per spin on the film, filled to $\mu$, in excess of $N_v$. If the metal band covers the window, $Q$ vanishes inside the window exactly when $L_v>0$ and $L_c>0$.**

*Proof.* The valence region now holds $N_v-L_v$, so for $\mu$ in the window

$$Q(\mu)=\int_{-\Delta}^{\mu}\sum_iA_i\,dE-L_v .\tag{7}$$

By (4) the integrand is positive, so $Q$ rises strictly, from $Q(-\Delta)=-L_v$ to $Q(\Delta)=W-L_v=L_c$. It crosses zero inside precisely when the first is negative and the second positive. $\square$

This answers the opening question: the charge is the filled gap weight minus the valence loss. The neutrality level is an integral property. It differs in general from the energy at which valence and conduction parents contribute equally to (4), which is a property of the spectrum at one energy.

## Worked example: a 3 nm oxide film

The round parameters are $\Delta=3$ eV, $t=2.5$ eV, $a=0.5$ nm, $N=12$, and one chain per $0.25\ \mathrm{nm^2}$. The metal has $t_m=5$ eV, $v=2$ eV, and its Fermi level and band centre at $+0.7$ eV. The bare film edges lie at $\pm3.06$ eV.

Integrating (2) over the metal band gives unit weight on every site to about $10^{-11}$. As an independent test, the film was joined to 600 metal sites and diagonalized. With a gap window whose edges were smoothed over 0.05 eV, the weights of all sites and all bare states agreed with (2) and (4) to about $10^{-10}$.

| Site | $L_v$ | $W$ | $L_c$ |
|---|---|---|---|
| 1 | 0.2181 | 0.1975 | −0.0207 |
| 2 | 0.0146 | 0.0361 | 0.0215 |
| 3 | 0.0574 | 0.0576 | 0.0002 |
| 4 | 0.0026 | 0.0092 | 0.0066 |

Each row obeys (1) to within rounding. At the contact site the conduction region gains weight, so the valence loss exceeds the gap weight. The second site draws more on the conduction region.

**Parentage and losses.** For the whole film $W=0.344$ per spin, of which 0.313 has valence and 0.030 conduction parents, or 91% and 9%. Valence parents dominate because (4) weights each parent by its presence on the contact site, which carries 0.906 of its bare weight in the valence band. The closeness of 91% to 0.906 is accidental, since the denominators in (4) also enter: the valence share is 98% for a weak bond and 83% at $v=3$ eV, and at $v=2$ eV the top valence level alone supplies two thirds of $W$. With $X_{vc}=0.0155$ and $X_{cv}=0.0011$, (5) gives

$$L_v=0.3134+0.0155-0.0011=0.3278,$$
$$L_c=0.0304+0.0011-0.0155=0.0160 .$$

Only 0.159 of the 0.344 lies at $|E|<2.5$ eV. The rest sits within 0.5 eV of the window edges, where (4) is enhanced by bare levels just 0.06 eV outside. That part cannot be separated sharply from broadened band-edge states, so a quoted gap weight needs its window.

**Decay.** At midgap (6) gives $\sinh(\kappa a/2)=3/5$, so $\kappa=2.28\ \mathrm{nm^{-1}}$ and $1/(2\kappa)=0.22$ nm. The predicted weight ratio per cell is $e^{-2\kappa a}=0.1028$, and the film's third and first sites give the same to four digits. At the Fermi level the density on the far site is $1.4\times10^{-5}$ of that on the contact site.

**Charge.** Both losses are positive, so the neutrality level is in the window. It lies at 2.77 eV, whereas equal parentage occurs at 2.15 eV. At the actual Fermi level $Q=-0.030$ per spin. By (7) the filled gap weight is $0.328-0.030=0.298$. Counting it as added charge would give $2\times0.298/0.25=2.4$ electrons per $\mathrm{nm^2}$. The true film charge is a deficit of $2\times0.030/0.25=0.24$ electrons per $\mathrm{nm^2}$: opposite in sign and ten times smaller.

**Density of gap states.** The film has 0.01405 states per eV and spin at the Fermi level, so

$$D=\frac{2\times0.01405}{0.25\times10^{-14}\ \mathrm{cm^2}}=1.1\times10^{13}\ \mathrm{eV^{-1}cm^{-2}} .$$

## Relation to a real gate stack

The gap and film thickness are in the rough range of HfO₂, and the Fermi level is a rough choice for a TiN gate. The model's band-edge mass is $0.15\,m_e$, while a parabolic barrier with the model's decay at the Fermi level would have a mass of $0.08\,m_e$. Both are of the same order as masses fitted to tunnelling through HfO₂; calculated band masses are larger. The neutrality level, only about 0.2 eV below the bulk conduction edge at 3 eV, is much higher than estimates for HfO₂, which lie well inside the gap. It should not be used as a material constant. The model itself shows why: reversing the sign of all energies turns the anion-like contact site into a cation-like one and moves the level to $-2.77$ eV, with the metal band centre now at $-0.7$ eV. Termination has the larger effect here: with the original anion-like contact site, moving the metal band centre and Fermi level alone to $-0.7$ eV lowers the neutrality level only from 2.77 to 2.67 eV.

For the density at the Fermi level, the largest omission sized here is transverse momentum. Letting the half-gap grow as $\Delta+(t^2/\Delta)(2-\cos k_xa-\cos k_ya)$, with metal chain and Fermi level held fixed, and averaging over the transverse zone lowers $D$ to $3.7\times10^{12}\ \mathrm{eV^{-1}cm^{-2}}$, a factor of three. The same average about halves the film's charge deficit but keeps its sign.

The interface dipole matters less. For charge sheets 0.25 nm apart in a medium of permittivity 4, the self-consistent rigid shift raises the metal levels by 0.24 eV relative to the film, towards neutrality. The gap weight changes only from 0.344 to 0.337. A gate field of 5 MV/cm, of the order of the breakdown field of HfO₂, shifts levels by 0.11 eV over the 0.22 nm weight length. Across the whole film the shift is about 1.4 eV, enough to bring band levels into the fixed window, so a gap weight under such a field must be counted from the local band edges. Heating to 400 K at a fixed Fermi level changes the film charge by less than $10^{-5}$ electrons per spin.

A contact overlap of 0.10, with the Hamiltonian elements held fixed, lowers the Mulliken gap weight by 0.7%, from 0.596 to 0.592; an overlap of the opposite sign raises it to 0.598. These values refer to the smoothed window, whose soft edges admit part of the levels just outside and so exceed 0.344. Deeper in the gap the overlap matters more. It replaces the bond $v$ by $v-Es$, with $s$ the overlap, which is stronger at negative energies and weaker at positive ones. The Mulliken count also gives site 1 the overlap term $sG_{1m}$. At the Fermi level this term outweighs the weaker bond, and the density rises by 9%. The Mulliken film charge stays near $Q=-0.029$ per spin for either sign of the overlap. The weight at $|E|<2.5$ eV rises by 12%, or falls by 14% if the overlap has the opposite sign.

Oxygen vacancies or a reacted interlayer are not sized. They can put levels in the bare gap, and (1) must then be read with $W_i$ as the change of gap weight. Theorem 1 is unaffected. The remaining values are in the numerical output.

## Computed results

```
Gap 6.0 eV; film hopping 2.5 eV
Metal hopping 5.0 eV; contact bond 2.0 eV
Fermi level and metal band centre 0.70 eV
Metal band -9.30 to 10.70 eV
Cell 0.50 nm; sites 12; film 3.0 nm
Area per chain 0.25 nm^2; edge mass 0.146 m_e
Bare film edges -3.0599, 3.0599 eV
Largest error of unit site weight 1.5e-11
Largest error against diagonalization 1.3e-10
Site 1 moments -3.0000 eV, 19.2500 eV^2
Site: bare valence, valence loss, gap, conduction loss (weights)
  1: 0.90568 +0.21810 0.19745 -0.02065
  2: 0.16471 +0.01460 0.03606 +0.02147
  3: 0.85265 +0.05737 0.05755 +0.00018
  4: 0.15204 +0.00255 0.00919 +0.00664
  5: 0.84928 +0.02131 0.02150 +0.00018
  6: 0.15108 +0.00066 0.00376 +0.00310
Film gap weight 0.34378 states per spin
  part with |E| < 2.5 eV 0.15908 states per spin
Parentage: valence 0.31343, conduction 0.03035
Valence states at conduction energies 0.01548
Conduction states at valence energies 0.00110
Energy-region losses: valence +0.32780, conduction +0.01598
Single orbital at -4.0 eV: gap weight 0.14743
  losses: valence +0.16391, conduction -0.01647
Midgap kappa 2.2753 1/nm; weight length 0.2198 nm
Weight ratio per cell: film 0.10276, formula 0.10277
Equal-parentage energy 2.1543 eV
Neutrality level 2.7650 eV
Filling there by imaginary axis 6.000000 per spin
Film density at Fermi level 0.01405 1/eV per spin
Areal density, one channel 1.124e+13 1/(eV cm^2)
Areal density, transverse average 3.670e+12 1/(eV cm^2)
Film excess electrons, no dipole -0.02990 per spin
Dipole inputs: permittivity 4.0, length 0.25 nm
Self-consistent metal shift +0.2439 eV
Gap weight with dipole 0.33703 states per spin
Contact overlap 0.10: raw sum 1.01010, Mulliken sum 1.00000
Smooth-window gap weight: no overlap 0.59554, overlap 0.59155
Charge change at 400 K -7.90e-06 per spin
Field 5.0 MV/cm: shift over weight length 0.110 eV
Far-site to contact-site density at Fermi level 1.43e-05
```
